\section*{Input impedance and phase of a semi-infinite RC line}

\section{The problem}

A uniform transmission line has series resistance $r$ and shunt capacitance $c$ per unit length. Both are positive, constant along the line and independent of frequency. There is no inductance and no leakage through the capacitance. The line starts at $x=0$, extends to $x\to\infty$, and is driven at its near end by a small sinusoidal voltage of angular frequency $\omega>0$.

Show that its input impedance is proportional to $(i\omega)^{-1/2}$, find the prefactor, and find the phase. Then apply the result to a resistive SnO$_2$ strip lying on an oxide above a metal plane, and decide in which frequency range a strip of finite length behaves as if it were semi-infinite.

Physical quantities are real parts of complex amplitudes times $e^{+i\omega t}$. The current $I(x)$ is positive towards increasing $x$, and the input impedance is $Z=V(0)/I(0)$. With this convention a resistor has impedance $R$ and a capacitor $1/(i\omega C)$, so a negative phase of $Z$ means that the current leads the voltage.

\section{A tempting solution}

Take a length $L$ of the line. Its total resistance is $rL$ and its total capacitance is $cL$. The current passes through the resistance and charges the capacitance, so the two are in series:
\begin{equation}
Z_{\rm lump}=rL+\frac{1}{i\omega cL}.
\label{lump}
\end{equation}
Now let $L\to\infty$. The second term vanishes and the first grows without limit. The semi-infinite line would then have an infinite, purely resistive impedance with phase zero at every frequency.

\section{Where it fails}

Equation \eqref{lump} sends one and the same current through the whole resistance and puts one and the same voltage on the whole capacitance. In the line, each short piece of capacitance diverts some current to the return conductor. Less current reaches the next piece of resistance, and far from the input hardly any is left. Distant resistance therefore cannot contribute its full value, and distant capacitance is not charged to the input voltage.

A simple argument shows that the conclusion must be wrong. Put one more short slice, of length $\Delta$, in front of a semi-infinite line. The result is again the same semi-infinite line, so its impedance must not change. An infinite impedance fails this test. If the original line drew no current, the new slice would still pass current through its own capacitance, and the impedance would become $r\Delta+1/(i\omega c\Delta)$, which is finite.

The slice has series resistance $r\Delta$, followed by its capacitance in parallel with the rest of the line. Assuming for the moment that a finite $Z$ exists,
\begin{equation}
Z=r\Delta+\frac{1}{i\omega c\Delta+1/Z}
 =r\Delta+\frac{Z}{1+i\omega c\Delta Z}.
\end{equation}
Multiply by the denominator:
\begin{equation}
Z+i\omega c\Delta Z^2=r\Delta+i\omega rc\Delta^2Z+Z .
\end{equation}
Cancel $Z$, divide by $\Delta$, and let $\Delta\to0$. The term with $rc\Delta$ disappears, leaving
\begin{equation}
Z^2=\frac{r}{i\omega c}.
\label{square}
\end{equation}
This already has the required frequency dependence. It leaves open whether the limit $L\to\infty$ exists, and which square root is meant. The line equations settle both points.

\section{The right solution}

\subsection{Waves on the line}

Across a slice $dx$ the voltage falls by $r\,dx\,I$, and the current falls by the amount $i\omega c\,dx\,V$ that charges the capacitance. Hence
\begin{equation}
\frac{dV}{dx}=-rI,\qquad \frac{dI}{dx}=-i\omega cV .
\label{kirch}
\end{equation}
Differentiate the first equation and insert the second:
\begin{equation}
\frac{d^2V}{dx^2}=-r\frac{dI}{dx}=i\omega rc\,V=\gamma^2V .
\end{equation}
Since $(1+i)^2=2i$, we have $i=\left[(1+i)/\sqrt2\right]^2$. The root with positive real part is
\begin{equation}
\gamma=\sqrt{i\omega rc}=\frac{1+i}{\delta},\qquad
\delta=\sqrt{\frac{2}{\omega rc}} .
\label{delta}
\end{equation}
The general solution, with the current obtained from $I=-(1/r)\,dV/dx$, is
\begin{align}
V&=Ae^{-\gamma x}+Be^{\gamma x},\\
I&=\frac{\gamma}{r}\left(Ae^{-\gamma x}-Be^{\gamma x}\right).
\end{align}
For the decaying wave alone, $B=0$, the ratio of voltage to current is the same at every $x$:
\begin{equation}
Z=\frac{r}{\gamma}=\frac{r}{\sqrt{i\omega rc}}=\sqrt{\frac{r}{i\omega c}} .
\label{Z}
\end{equation}
The amplitude of this wave falls by a factor $e$ over the penetration depth $\delta$, and its phase falls behind by one radian over the same distance.

\subsection{Why the growing wave drops out}

Let the line end at $x=L$ in an impedance $Z_T$, so that $V(L)=Z_TI(L)$. With $\gamma/r=1/Z$ this condition reads
\begin{equation}
Ae^{-\gamma L}+Be^{\gamma L}
=\frac{Z_T}{Z}\left(Ae^{-\gamma L}-Be^{\gamma L}\right).
\end{equation}
Multiply by $Z$ and collect the terms in $A$ and $B$:
\begin{equation}
Be^{\gamma L}(Z_T+Z)=Ae^{-\gamma L}(Z_T-Z).
\end{equation}
Therefore
\begin{equation}
\frac BA=\rho\,p,\qquad \rho=\frac{Z_T-Z}{Z_T+Z},\qquad p=e^{-2\gamma L}.
\end{equation}
The input impedance of the finite line is
\begin{equation}
Z_L=\frac{V(0)}{I(0)}=Z\,\frac{A+B}{A-B}=Z\,\frac{1+\rho p}{1-\rho p},
\label{finite}
\end{equation}
and its deviation relative to $Z$ is
\begin{equation}
\frac{Z_L}{Z}-1=\frac{2\rho p}{1-\rho p}.
\label{dev}
\end{equation}
Because $|p|=e^{-2L/\delta}$ tends to zero, it remains to show that $\rho$ cannot grow to compensate.

A passive termination has $\mathrm{Re}\,Z_T\ge0$, so its phase lies between $-90^\circ$ and $90^\circ$. By \eqref{Z} the phase of $Z$ is half that of $1/i$, namely $-45^\circ$. Write $Z_T/Z=se^{i\varphi}$ with $s\ge0$; then $\varphi$ lies between $-45^\circ$ and $135^\circ$, and
\begin{equation}
|\rho|^2=\frac{s^2+1-2s\cos\varphi}{s^2+1+2s\cos\varphi}.
\end{equation}
This increases as $\cos\varphi$ decreases. The least allowed value is $\cos135^\circ=-1/\sqrt2$. Dividing numerator and denominator by $s$ then gives
\begin{equation}
|\rho|^2\le\frac{(s+1/s)+\sqrt2}{(s+1/s)-\sqrt2}.
\end{equation}
The right side decreases with $s+1/s$, whose minimum is 2, at $s=1$. Hence
\begin{equation}
|\rho|^2\le\frac{2+\sqrt2}{2-\sqrt2}=\frac{(2+\sqrt2)^2}{2}=(1+\sqrt2)^2 .
\end{equation}
The cases $s=0$ (short circuit, $\rho=-1$) and $s\to\infty$ (open end, $\rho\to1$) obey the same bound. So $|\rho|\le1+\sqrt2$ for every passive termination, and $Z_L\to Z$ as $L\to\infty$. The semi-infinite line has a definite impedance, whatever passive load is attached at its far end. The other root of \eqref{square}, $-Z$, has negative resistance and belongs to the growing wave.

\subsection{The phase}

Separating the frequency from the constants in \eqref{Z} gives
\begin{equation}
\boxed{Z=\sqrt{\frac rc}\,(i\omega)^{-1/2}
=\sqrt{\frac{r}{\omega c}}\;e^{-i\pi/4}}
\end{equation}
because $i=e^{i\pi/2}$ and the root has positive real part. The phase is $-45^\circ$ at every $\omega>0$: the current leads the voltage by one eighth of a period. With the opposite convention, $e^{-i\omega t}$, the phase would be written $+45^\circ$, but the current would still lead.

A plot of $\log|Z|$ against $\log\omega$ has slope $-1/2$. The admittance $1/Z=\sqrt{i\omega c/r}$ has equal real and imaginary parts, $\sqrt{\omega c/(2r)}$, so the ac conductance rises as $\omega^{1/2}$.

\section{What fixes the angle at 45 degrees}

A single resistor in series with a single capacitor has phase $-45^\circ$ at just one frequency, where $\omega RC=1$. To see how the line keeps this angle, split its impedance into parts. Since $e^{-i\pi/4}=(1-i)/\sqrt2$, both parts have magnitude $\sqrt{r/(2\omega c)}$. From \eqref{delta},
\begin{equation}
\frac{r\delta}{2}=\sqrt{\frac{r}{2\omega c}},\qquad
\frac{1}{\omega c\delta}=\sqrt{\frac{r}{2\omega c}},
\end{equation}
and so
\begin{equation}
Z=\frac{r\delta}{2}+\frac{1}{i\omega c\delta}.
\label{repair}
\end{equation}
This is the repaired form of \eqref{lump}. The source sees the resistance of a length $\delta/2$ in series with the capacitance of a length $\delta$, not those of the whole line. When the frequency rises, $\delta$ shrinks as $\omega^{-1/2}$, and the effective resistance and capacitance shrink with it. Their product with $\omega$ stays equal to one.

The same balance holds locally. For the decaying wave $|I|=|\gamma||V|/r$ and $|\gamma|^2=\omega rc$, so at every point
\begin{equation}
r|I|^2=\frac{|\gamma|^2|V|^2}{r}=\omega c|V|^2 .
\label{balance}
\end{equation}
To connect this with the input, use \eqref{kirch}:
\begin{equation}
\frac{d}{dx}(VI^*)=-r|I|^2+i\omega c|V|^2 .
\end{equation}
Integrating from 0 to $\infty$, where $VI^*$ vanishes, gives
\begin{equation}
Z|I(0)|^2=\int_0^\infty\left(r|I|^2-i\omega c|V|^2\right)dx .
\end{equation}
By \eqref{balance} the two integrals are equal, hence $\mathrm{Re}\,Z=-\mathrm{Im}\,Z$.

A time-domain calculation tests this without assuming a sinusoidal solution in advance. It used $r=c=1$ and $\omega=2$, so that $\delta=1$, on an open line of length 6 divided into 300 cells, starting from rest. In the thirtieth period the phase of the input impedance was $-45.01^\circ$, and the ratio of resistive to reactive power was 0.9998. At $x=\delta$ the voltage amplitude was 0.3678 of the input, against $1/e=0.3679$, and lagged by 1.0000 rad.

\section{A tin-oxide strip}

An SnO$_2$ film 100 nm thick forms a strip 1 mm wide and 20 mm long. It lies on 100 nm of SiO$_2$ over a metal plane, and a contact spans its full width at one end. The capacitance between this contact and the metal plane is neglected at first. Rough typical values are a carrier density of $10^{19}$ cm$^{-3}$, a mobility of 20 cm$^2$/Vs and an oxide permittivity of 3.9. The sheet resistance and the capacitance per area are
\begin{align}
R_s&=\frac{1}{(1.602\times10^{-19})(10^{19})(20)(10^{-5})}\,\Omega
=3121\ \Omega,\\
C_A&=\frac{3.9\,(8.854\times10^{-14})}{10^{-5}}\ \mathrm{F/cm^2}
=34.53\ \mathrm{nF/cm^2}.
\end{align}
For a width of 1 mm this gives $r=3121\ \Omega$/mm and $c=345.3$ pF/mm. At 100 kHz, $\omega=6.283\times10^5$ s$^{-1}$ and
\begin{align}
\delta&=\sqrt{\frac{2}{(6.283\times10^5)(3121)(345.3\times10^{-12})}}\ \mathrm{mm}
=1.72\ \mathrm{mm},\\
|Z|&=\sqrt{\frac{3121}{(6.283\times10^5)(345.3\times10^{-12})}}\ \Omega
=3793\ \Omega .
\end{align}
The real and imaginary parts are $2682\ \Omega$ and $-2682\ \Omega$. A drive of 10 mV amplitude produces 2.64 $\mu$A, leading the voltage by 1.25 $\mu$s.

The tempting formula would give a resistance $rL=62.4$ k$\Omega$ and a phase close to zero. Its modulus is too large by a factor of about 16, and its real part by about 23, because the signal penetrates less than a tenth of the strip.

A ladder of 4000 small cells, combined in series and parallel from an open far end, tests the formula on the actual strip:
\begin{center}
\begin{tabular}{rrrr}
frequency & $\delta$ (mm) & $|Z|$ ($\Omega$) & ladder ($\Omega$, phase)\\
10 kHz & 5.435 & 11993 & 12000, $-45.06^\circ$\\
100 kHz & 1.719 & 3793 & 3793, $-45.00^\circ$\\
1 MHz & 0.543 & 1199 & 1199, $-45.00^\circ$
\end{tabular}
\end{center}
The small difference at 10 kHz is the echo from the open end. There $|p|=e^{-2(20/5.435)}=6.4\times10^{-4}$, and \eqref{dev} with $\rho=1$ gives a relative deviation of magnitude 0.13\%, shared between modulus and phase. Among the six terminations tried at 10 kHz, the largest deviation was 0.308\% of $|Z|$, equal, to the digits shown, to the bound $2(1+\sqrt2)|p|/[1-(1+\sqrt2)|p|]$ that follows from \eqref{dev}. The bound on $|\rho|$ is reached by an inductive load of reactance $|Z|$.

\section{When the far end is felt}

The strip stops being semi-infinite when $\delta$ becomes comparable with $L$. Setting $\delta=L$ in \eqref{delta} gives $f=1/(\pi rcL^2)=738$ Hz. For an open or shorted end the relative deviation is about $2e^{-2L/\delta}$, which is 0.5\% when $L=3\delta$. Since $\delta\propto f^{-1/2}$, this requires a frequency nine times higher, about 6.6 kHz.

Far below 738 Hz the ends give opposite limits. For an open end, \eqref{finite} with $\rho=1$ is $Z\coth\gamma L$. For small $y$,
\begin{equation}
\coth y\simeq\frac{1+y^2/2}{y(1+y^2/6)}\simeq\frac1y+\frac y3 ,
\end{equation}
and with $Z=r/\gamma$ and $\gamma^2=i\omega rc$,
\begin{equation}
Z_{\rm open}\simeq\frac{r}{\gamma^2L}+\frac{rL}{3}
=\frac{1}{i\omega cL}+\frac{rL}{3}.
\end{equation}
Even here \eqref{lump} is wrong: the resistance is a third of the total. The voltage is now nearly uniform, so the current falls linearly to zero at the open end, and the mean of $(1-x/L)^2$, which weights the dissipation, is $1/3$.

For a shorted end, $\rho=-1$ and $\tanh y\simeq y-y^3/3$ give
\begin{equation}
Z_{\rm short}=Z\tanh\gamma L\simeq rL\left(1-\frac{i\omega rcL^2}{3}\right).
\end{equation}
At 100 Hz, $\omega rcL^2=0.271$, so the phases differ from $-90^\circ$ and $0^\circ$ by about $\arctan(0.271/3)=5.2^\circ$. The ladder gives $-84.85^\circ$ for the open end and $-5.15^\circ$ for the shorted end.

\section{The model beside a real film}

The chosen film has far fewer carriers than a transparent electrode, though still enough for the electron gas to be mildly degenerate at 300 K. Fluorine-doped SnO$_2$ made for transparent electrodes has a sheet resistance of very roughly $10\ \Omega$ per square, some 300 times lower, partly because such films are usually thicker. With the same oxide and strip width, the semi-infinite value of $|Z|$ would fall by about $\sqrt{300}\simeq17$ and $\delta$ would rise by that factor, to about 30 mm at 100 kHz. The 20 mm strip would then no longer be semi-infinite at that frequency. In the chosen film, $r$ may differ from the value assumed. If the mobility fell as $T^{-3/2}$, heating from 300 to 350 K would raise $|Z|$ by 12\%. With rough effective masses of 0.30 and 0.23 along different crystal axes, and equal scattering times, $|Z|$ would differ by 14\% between directions in a single-crystal film; in a polycrystalline film with randomly oriented grains this difference averages out. The 100 kHz value is therefore best quoted as about 4 k$\Omega$. A uniform change in $r$ or $c$ leaves the phase at $-45^\circ$ as long as $\delta\ll L$.

Smaller effects on $|Z|$ can be sized in the same way. Charge on the free surface, away from the oxide, that removes $10^{12}$ of the film's $10^{14}$ electrons per cm$^2$ raises it by 0.5\%. That charge corresponds to a band bending of only about 10 mV; a bending of 0.3 to 1 V, as adsorbed oxygen can produce, would remove $6\times10^{12}$ to $10^{13}$ electrons per cm$^2$ and raise $|Z|$ by 3 to 6\%. Screening in the film places the induced charge 2 to 3 nm from the oxide interface, which puts a capacitance about a hundred times larger than $C_A$ in series with it. For a film permittivity of about 10, a Thomas--Fermi length of 1.65 nm raises $|Z|$ by 0.3\%; since this length is comparable with $1/k_F$, the vanishing of the wavefunctions at the oxide matters, moves the charge to about 2.5 nm and gives about 0.5\%. Fringing at the edges adds less than 0.1\% to $c$. An assumed electrode offset of 0.5 V changes the carrier number by 0.1\%; the 10 mV drive changes it fifty times less, so the linear treatment is justified. The oxide field is 0.05 MV/cm, against a rough breakdown field of 10 MV/cm, and tunnelling through 100 nm is negligible.

The phase responds to other things. A contact resistance $R_c$ in series adds to the real part alone and turns the phase by about $R_c/(\sqrt2|Z|)$ radians when $R_c\ll|Z|$. For an assumed $10\ \Omega$ at 1 MHz the shift is $+0.34^\circ$, and it grows as $\omega^{1/2}$. The contact can matter more through its capacitance. If it covers a length $\ell\ll\delta$ of the same oxide above the metal plane, it adds $c\ell$ in parallel with the input. Since $i\omega cZ=\gamma$, this multiplies $Z$ by about $1-\gamma\ell$ and turns the phase by about $-\ell/\delta$ radians. For $\ell=0.1$ mm at 100 kHz the shift is already about $-3^\circ$, so the metal plane should not extend under the contact, or the contact capacitance must be subtracted. Dielectric loss replaces $c$ by $c(1-i\tan\theta)$, where $\theta$ is the loss angle. The square root halves the angle, so the phase becomes $-45^\circ+\theta/2$; an assumed $\tan\theta=10^{-3}$ shifts it by $0.03^\circ$. Electron inertia and magnetic inductance are negligible at 1 MHz.

A constant leakage conductance $g$ per unit length changes the low-frequency limit even of an infinite line. Replacing $i\omega c$ by $g+i\omega c$ in \eqref{Z} gives
\begin{equation}
Z=\sqrt{\frac{r}{g+i\omega c}},
\end{equation}
which tends to the real value $\sqrt{r/g}$ when $\omega\ll g/c$. The $45^\circ$ law then needs $\omega\gg g/c$ as well as $\delta\ll L$.

\section{Relation to ac hopping}

An element with $Z\propto(i\omega)^{-s}$ and $0<s<1$ has the constant phase $-90^\circ s$, and its conductance rises as $\omega^s$. The uniform RC line is the case $s=1/2$. With uniform $r$ and $c$, the one length in the problem is $\delta\propto\omega^{-1/2}$, and $|Z|$ is proportional to the resistance $r\delta$ of that length. This gives the exponent. A hopping conductor with a different measured exponent needs another explanation, such as a broad spread of local hopping rates; a line whose $r$ or $c$ varies along its length also changes the exponent, to $2/3$ for $r\propto x$ and to $1/3$ for $c\propto x$. A measured phase of $-45^\circ$ is consistent with a uniform line but does not prove that one is present. Changing the length of the sample gives a sharper test: for a uniform line with negligible leakage and the same kind of far end, open or shorted, the frequency below which the law breaks down must vary as $1/L^2$.

\section*{Calculated quantities}
\begin{verbatim}
simulated phase of Z: -45.01 deg
simulated resistive/reactive power: 0.9998
simulated |V(delta)/V(0)|: 0.3678
simulated phase of V(delta)/V(0): -1.0000 rad
carrier density: 1.0e+19 cm^-3
mobility: 20 cm2/Vs
film, oxide thickness: 100, 100 nm
strip width, length: 1, 20 mm
relative permittivity SiO2, SnO2: 3.9, 10.0
sheet resistance: 3121 ohm per square
capacitance per area: 34.53 nF/cm2
r: 3121 ohm/mm
c: 345.3 pF/mm
f = 10 kHz: delta = 5.435 mm
  formula |Z| = 11993.1 ohm, phase = -45.00 deg
  open ladder |Z| = 12000.4 ohm, phase = -45.06 deg
f = 100 kHz: delta = 1.719 mm
  formula |Z| = 3792.6 ohm, phase = -45.00 deg
  open ladder |Z| = 3792.6 ohm, phase = -45.00 deg
f = 1000 kHz: delta = 0.543 mm
  formula |Z| = 1199.3 ohm, phase = -45.00 deg
  open ladder |Z| = 1199.3 ohm, phase = -45.00 deg
100 kHz: Re Z = 2681.7, Im Z = -2681.7 ohm
drive amplitude: 10 mV
100 kHz current amplitude: 2.637 uA
100 kHz current lead: 1.25 us
ladder log-log slope, 100 kHz to 1 MHz: -0.5000
10 kHz worst load deviation of Z: 0.308 %
10 kHz bound on load deviation: 0.308 %
frequency where delta = length: 738 Hz
100 Hz phase, open end: -84.85 deg
100 Hz phase, shorted end: -5.15 deg
contact 10 ohm, 1 MHz phase shift: 0.336 deg
loss tangent 1e-03, phase shift: 0.029 deg
electron inertia, 1 MHz phase shift: 5.6e-07 deg
magnetic reactance / resistance, 1 MHz: 5.1e-10
edge fringing, added capacitance: 0.062 %
masses a, c, density of states: 0.3, 0.23, 0.275 m_e
Fermi level above band edge / kT at 300 K: 1.96
screening length: 1.65 nm
screening, rise of |Z|: 0.32 %
surface charge: 1e+12 electrons/cm2
surface depletion, rise of |Z|: 0.50 %
electrode offset: 0.5 V
offset, carrier change: 0.108 %
mass anisotropy, spread of |Z|: 14 %
mobility as T^-1.5, 350 K: |Z| up 12 %
barrier 3.0 eV, tunnel mass 0.4 m_e
log10 of tunnelling factor: -487
oxide field: 0.051 MV/cm; rough breakdown 10 MV/cm
\end{verbatim}
